# Boron dependence of alkaline silicon etching in the four-electron reduction model, part 2

Silicon etches more slowly in alkaline solution when heavily doped with boron. The question is how steeply the etch rate \(R\) falls with the active boron concentration \(C\), at open circuit and with temperature and solution fixed. The local exponent is

\[
m\equiv-\frac{d\ln R}{d\ln C}
=\frac{4a}{a+c}\left[\frac{F_{1/2}(\eta)}{F_{-1/2}(\eta)}
-\frac{d\delta}{d\ln C}-\frac{d\phi}{d\ln C}\right].
\tag{1}
\]

The Fermi level \(E_F\) lies \(\eta kT\) below the bulk valence edge. Doping narrows the gap \(E_g\) by \(\delta kT\), and the bands bend down by \(\phi kT\) at the surface, \(x=0\). The potential across the Helmholtz layer, the solution layer next to the solid, is \(v\) in units of \(kT/q\), with \(q\) the elementary charge. Oxidation varies with it as \(e^{av}\), reduction as \(e^{-cv}\).

For a parabolic valence band with hole mass \(m_h\), \(C=N_vF_{1/2}(\eta)\), where \(N_v=2(m_hkT/2\pi\hbar^2)^{3/2}\). With level occupation \(f=1/(1+e^{\epsilon-\eta})\),

\[
F_{1/2}=\frac2{\sqrt\pi}\int_0^\infty\sqrt\epsilon\,f\,d\epsilon,
\qquad
F_{-1/2}=\frac1{\sqrt\pi}\int_0^\infty\frac{f}{\sqrt\epsilon}\,d\epsilon,
\tag{19}
\]

and \(dF_{1/2}/d\eta=F_{-1/2}\).

A kinetic route has already given (1). Water reduction captures four conduction electrons in sequence, the first three captures near equilibrium, so its rate varies as \(n_s^4\). Zero net electron flux at the surface relates the surface and bulk electron densities \(n_s\) and \(n_b\):

\[
n_s=n_b e^\phi.
\tag{13}
\]

With \(N_c\) the effective density of the conduction band,

\[
\ln n_s=\ln N_c-\frac{E_g}{kT}+\delta-\eta+\phi.
\tag{21}
\]

A second, equilibrium route assumes a transition state holding four more electrons than the resting site, in equilibrium with the crystal at a common \(E_F\). With \(E_{cs}\) the conduction edge at the surface and \(y=(E_F-E_{cs})/kT\), matching oxidation to reduction gives

\[
d\ln R=\frac{4a}{a+c}\,dy.
\tag{27}
\]

### Number fluctuations in the hole gas

It remains to find how \(y\) changes with boron. The gap, the position of the Fermi level in the valence band and the surface bending give

\[
y=-\frac{E_g}{kT}+\delta-\eta+\phi.
\tag{28}
\]

The derivative of \(\eta\) can be found without Fermi integrals. Treat the holes as independent apart from a common shift of the band. A hole level \(i\), at energy \(\epsilon_i kT\) into the band, is empty or occupied. The grand partition function of a fixed volume is

\[
\Xi=\prod_i\left(1+e^{\eta-\epsilon_i}\right).
\tag{29}
\]

Let \(N\) be the fluctuating number of holes. Each occupied level carries a factor \(e^\eta\), so differentiating \(\Xi\) with respect to \(\eta\) brings down a factor \(N\). Therefore

\[
\frac{\partial\ln\Xi}{\partial\eta}=\langle N\rangle,
\qquad
\frac{\partial^2\ln\Xi}{\partial\eta^2}
=\langle N^2\rangle-\langle N\rangle^2
\equiv\operatorname{Var}N.
\tag{30}
\]

Since \(\langle N\rangle\) is proportional to \(C\) at fixed volume,

\[
\frac{d\eta}{d\ln C}
=\frac{\langle N\rangle}{\partial\langle N\rangle/\partial\eta}
=\frac{\langle N\rangle}{\operatorname{Var}N}.
\tag{31}
\]

A dilute gas has Poisson fluctuations, for which this ratio is one. In a degenerate gas most low levels are full and do not fluctuate, so the ratio exceeds one. For the parabolic band, \(\langle N\rangle/V=N_vF_{1/2}\) in volume \(V\), and differentiation gives \(\operatorname{Var}N/V=N_vF_{-1/2}\). Equation (31) then becomes \(F_{1/2}/F_{-1/2}\). Substitution of the derivative of (28) into (27) reproduces (1).

### What the two derivations require

The kinetic route specifies a sequence of captures. It can therefore describe departures from fourth order, at the price of assuming a particular cycle. The equilibrium route needs no capture constants, but it requires the transition state to contain four extra electrons and to remain in equilibrium with the crystal. It cannot predict when that equilibrium breaks down.

The kinetic route derives the common Fermi level from zero net electron flux. The equilibrium route assumes it. The kinetic route also uses a dilute conduction band, because (13) and (21) take the electron density to be exponential in the Fermi level. The free-energy route uses \(E_F-E_{cs}\) directly and does not need that approximation. Its fluctuation formula also applies to a nonparabolic valence band, provided that the levels are independent apart from their common shift.

Both routes take \(\phi(C)\), \(\delta(C)\) and the linear Helmholtz responses as inputs. The kinetic route also excludes charge exchange through the valence band. The equilibrium route allows it only if the common Fermi level and the four-electron transition state are preserved. The agreement of the two routes does not test their shared inputs. A numerical example shows how much some of these matter.

### Exponents for a hot alkaline etch

Take boron-doped silicon at 80 °C, or 353.15 K, for which \(kT=30.43\) meV. Use round, rough density-of-states masses of 1.1 free-electron masses for both bands. Then \(N_v=3.70\times10^{19}\ \mathrm{cm^{-3}}\). Let the narrowing be

\[
\delta kT=E_0\left(\frac{C}{10^{20}\ \mathrm{cm^{-3}}}\right)^{1/3},
\qquad E_0=0.10\ \mathrm{eV}.
\tag{32}
\]

This is a rough parametrization, not a calculated property of silicon. It gives \(d\delta/d\ln C=\delta/3\). Hold \(\phi\) fixed and set \(c=0\).

At \(C=10^{20}\ \mathrm{cm^{-3}}\), solving \(F_{1/2}(\eta)=C/N_v=2.70\) numerically gives \(\eta=1.92\) and a statistical ratio of 1.892. Thus

\[
m=4\left(1.892-\frac{0.100}{3\times0.03043}\right)=3.19.
\tag{33}
\]

Without narrowing, \(m=7.57\). Other concentrations give:

| \(C\) (cm⁻³) | \(m\), fixed gap | \(m\), narrowed gap |
|---|---:|---:|
| \(2\times10^{19}\) | 4.75 | 2.19 |
| \(5\times10^{19}\) | 5.84 | 2.37 |
| \(1\times10^{20}\) | 7.57 | 3.19 |
| \(2\times10^{20}\) | 10.72 | 5.20 |

The narrowed exponent passes through four near \(1.4\times10^{20}\ \mathrm{cm^{-3}}\), but does not stay there. Between \(5\times10^{19}\) and \(2\times10^{20}\ \mathrm{cm^{-3}}\) the calculated rate falls by a factor of 109, against \(4^4=256\) for an inverse fourth power. The mean exponent is \(\ln109/\ln4=3.4\). With a fixed gap the fall is about \(5\times10^4\). A measurement over a short range could resemble a power law without establishing a constant exponent.

Only the derivative of the narrowing with respect to \(\ln C\) enters (1), so two narrowings of equal size at one concentration can give different exponents. In an unscreened exchange estimate, the shift at the valence edge is found by integrating the Coulomb interaction over occupied hole states of the same spin:

\[
\begin{aligned}
\Delta E_x&=\int\frac{d^3k}{(2\pi)^3}\frac{q^2}{\varepsilon k^2}f(k)\\
&=\frac2\pi\frac{q^2}{4\pi\varepsilon}\int_0^\infty f(k)\,dk.
\end{aligned}
\tag{34}
\]

Here \(\varepsilon\) is the permittivity, with relative value 11.7. The volume element \(4\pi k^2dk\) cancels the \(k^2\) in the interaction. At \(10^{20}\ \mathrm{cm^{-3}}\) this gives 0.093 eV, close to the chosen 0.10 eV. Yet using it for \(\delta kT\) gives \(m=0.73\) instead of 3.19, because this shift grows faster with \(C\) than the cube-root law. The estimate omits screening and the several valence bands, and it applies the shift at the band edge to every hole state, although exchange varies with wave number. The value 0.73 is therefore not a better prediction. It shows that the exponent is poorly determined by the size of the narrowing alone.

Smaller changes are also visible. With the other inputs fixed, raising the temperature to 110 °C changes 3.19 to 3.14, and raising the hole mass to 1.3 changes it to 2.44. Taking \(a=0.8\) and \(c=0.2\) multiplies 3.19 by 0.8, giving 2.55.

The single parabolic band is a further limit. In silicon the valence bands are nonparabolic and the split-off band lies close below the edge, so the density of states rises faster with energy than \(\sqrt\epsilon\). This lowers the statistical ratio, and with it the exponent, at these dopings. The tabulated exponents, and the concentration at which the narrowed one passes through four, therefore describe the model band and are not quantitative values for silicon.

### Surface bending and the supply of electrons

Fixed bending is a strong assumption. For a depletion layer of width \(W\), a fixed surface charge \(\sigma\) per area requires \(\sigma=qCW\). Integrating the linear field gives a bending voltage

\[
V_s=\frac{qCW^2}{2\varepsilon}
=\frac{\sigma^2}{2\varepsilon qC}.
\tag{35}
\]

This treats the layer as empty of holes up to a sharp edge. In that approximation \(\phi\propto1/C\), and \(-d\phi/d\ln C=\phi\). For \(c=0\) and electrons that follow the band edge classically, this adds \(4\phi\) to \(m\). With an illustrative bending of 0.30 V, \(\phi=9.86\) and the addition is 39. The gradual fall of the hole density at a real edge makes it somewhat smaller. If surface states instead pin \(E_F-E_{cs}\), then \(y\) is constant and \(m=0\). The four-electron mechanism alone cannot choose between these cases.

At \(10^{20}\ \mathrm{cm^{-3}}\) and 0.30 V, (35) gives \(W=1.97\) nm. The typical spacing of acceptors, \(C^{-1/3}\), is about 2.2 nm, so treating their charge as uniform is only a rough approximation here. The surface well is so narrow that electron confinement matters. Model it by a hard wall at \(x=0\) and potential energy \(-qV_s(1-x/W)^2\) for \(x<W\), with zero potential beyond. For mass \(m_n\) normal to the surface, define \(g=2m_nqV_sW^2/\hbar^2\) and \(s=1-x/W\). At the threshold for a bound state the energy is zero. The wavefunction \(\chi\) is then constant outside the well, so

\[
\frac{d^2\chi}{ds^2}+gs^2\chi=0,\qquad
\chi'(0)=0,\quad \chi(s=1)=0.
\tag{36}
\]

Insert a series in powers of \(s^4\), starting with one. Matching powers makes each coefficient equal to the preceding one times \(-g/[(4j+4)(4j+3)]\), where \(j=0,1,\ldots\). The wall condition is

\[
1-\frac g{12}+\frac{g^2}{12\cdot56}
-\frac{g^3}{12\cdot56\cdot132}+\cdots=0.
\tag{37}
\]

Its first root is \(g=16.1\). With a rough normal mass of 0.9 free-electron masses, \(g=27.5\) at \(10^{20}\ \mathrm{cm^{-3}}\). At fixed bending \(g\propto W^2\propto1/C\), so in this sharp-edged well the last bound state disappears near \(1.7\times10^{20}\ \mathrm{cm^{-3}}\). A finite-difference solution of the Schrödinger equation for the same well puts the level at \(10^{20}\ \mathrm{cm^{-3}}\) 15 meV below the bulk conduction edge, about half of \(kT\). The Boltzmann factor of that level is about 1.6, whereas the classical factor \(e^\phi\) is about \(1.9\times10^4\). A gradual edge widens the well and deepens the level somewhat, but leaves it far above the bottom of the well. The classical factor therefore greatly overstates the electron density in so narrow a well. The addition of 39 to \(m\), which rests on that factor, does not carry over to this doping either.

The absolute supply gives a second limit. For a Maxwell distribution with flux mass \(m_f\), the one-way electron flux at the surface is

\[
\begin{aligned}
\Gamma&=n_s\int_0^\infty v_x
\sqrt{\frac{m_f}{2\pi kT}}\,e^{-m_fv_x^2/2kT}\,dv_x\\
&=n_s\sqrt{\frac{kT}{2\pi m_f}},
\end{aligned}
\tag{38}
\]

where \(v_x\) is the velocity towards the surface. Four captures are needed per silicon atom. Even if every arriving electron is captured, \(R\leq\Gamma/(4N_{\mathrm{Si}})\), where \(N_{\mathrm{Si}}\) is the atomic density.

Use \(E_g=1.11\) eV, \(m_f=0.33\) free-electron masses and \(N_{\mathrm{Si}}=5.0\times10^{22}\ \mathrm{cm^{-3}}\), all rough values. At \(C=10^{20}\ \mathrm{cm^{-3}}\), (21) with \(\phi=0\) gives \(n_b=2.1\times10^4\ \mathrm{cm^{-3}}\). The speed factor in (38) is \(5.08\times10^6\) cm/s. The flat-band bound is

\[
\frac{(2.1\times10^4)(5.08\times10^6)}
{4(5.0\times10^{22})}\ \mathrm{cm/s}
\simeq0.019\ \mathrm{nm/h}.
\tag{39}
\]

The classical factor \(e^\phi\) for 0.30 V of bending would raise it to about 370 nm/h, but confinement removes nearly all of that gain at this doping. The flat-band value is a ceiling on capture, not a predicted etch rate.

### Relation to practical etch stops

Boron etch-stop layers used for silicon membranes and beams have concentrations of roughly \(10^{20}\ \mathrm{cm^{-3}}\), and lightly doped silicon in hot potassium hydroxide etches at roughly tens of micrometres per hour. The example's temperature and doping are therefore in a practical range. The 0.30 V bending is an assumed value. If the doped layer still etches at a few hundred nanometres per hour, flat-band conduction electrons miss that rate by about four powers of ten in this model. Bending of 0.30 V does not make up the difference once confinement is counted. Electron transfer through surface states or the valence band could supply the missing electrons. Either path can break the assumptions behind (1), and its effect on \(m\) then cannot be found without its own rate law. For choosing a layer's doping, the calculated exponent is therefore no substitute for rates measured in the intended solution at the intended temperature.
